# Tilted Dividing Lines and the Transition-State Rate at a Harmonic Saddle: a numerical check

```python
"""
Result under test: at a planar harmonic saddle
    V = V0 - kb x^2/2 + ks y^2/2      (same mass for x and y)
a straight dividing line through the saddle, whose normal is tilted by theta
from the unstable direction x, multiplies the classical transition-state rate by
    R(theta) = 1/sqrt(cos^2 theta - (kb/ks) sin^2 theta),
which diverges at tan(theta_c) = sqrt(ks/kb). The excess is recrossing.
A double well V0 (1 - x^2/a^2)^2 + ks y^2/2, with kb = 4 V0/a^2, shows
what replaces the divergence in a potential bounded from below.
Symbols: V0 barrier, a half hop length, s position along the dividing line,
kT thermal energy. Working units: eV, nm, ps; mass in eV ps^2/nm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import null_space
from scipy.optimize import brentq
from scipy.special import gamma

# Illustrative inputs with the masses of copper and tantalum; the resulting
# hop rate is far too high for a working diffusion barrier
temperature = 700.0
V0 = 1.0
a = 0.15
ks = 350.0
mass_cu_u, mass_ta_u = 63.546, 180.948
host_spring, host_coupling = 1000.0, 200.0

mass_unit = const.atomic_mass * 1e6 / const.e
mass = mass_cu_u * mass_unit
kT = const.k * temperature / const.e
hbar = const.hbar / const.e * 1e12
kb = 4 * V0 / a**2
wb, ws = np.sqrt(kb / mass), np.sqrt(ks / mass)
w0 = np.sqrt(8 * V0 / a**2 / mass)
sigma_v = np.sqrt(kT / mass)


def double_well(x, y):
    return V0 * (1 - (x / a)**2)**2 + ks * y**2 / 2


def harmonic_saddle(x, y):
    return V0 - kb * x**2 / 2 + ks * y**2 / 2


def integrate(values, grid):
    return np.sum((values[1:] + values[:-1]) * np.diff(grid)) / 2


def line_integral(potential, theta, half_length=0.6):
    s = np.linspace(-half_length, half_length, 24001)
    energy = potential(-s * np.sin(theta), s * np.cos(theta))
    return integrate(np.exp(-(energy - V0) / kT), s)


def positive_velocity(theta):
    """Thermal mean of max(v_n, 0), by direct sum over both velocities."""
    u = np.linspace(-8, 8, 1001)
    weight = np.exp(-u**2 / 2)
    vn = sigma_v * (u[:, None] * np.cos(theta) + u[None, :] * np.sin(theta))
    return weight @ np.maximum(vn, 0) @ weight / weight.sum()**2


def inflation_numeric(potential, theta):
    flux = positive_velocity(theta) * line_integral(potential, theta)
    return flux / (positive_velocity(0.0) * line_integral(potential, 0.0))


def inflation_formula(theta):
    return 1 / np.sqrt(np.cos(theta)**2 - kb / ks * np.sin(theta)**2)


def line_coefficients(theta):
    curvature = ks * np.cos(theta)**2 - kb * np.sin(theta)**2
    return curvature, V0 * np.sin(theta)**4 / a**4


# Harmonic inflation against flux computed from its definition
for degrees in (10, 20, 30, 40, 50):
    t = np.radians(degrees)
    assert abs(inflation_numeric(harmonic_saddle, t) / inflation_formula(t) - 1) < 3e-4
mean_v = np.sqrt(kT / (2 * np.pi * mass))
assert abs(positive_velocity(0.6) / mean_v - 1) < 3e-4

# Small-angle law: its error must be of fourth order in the angle
for t in (0.05, 0.1):
    numeric = line_integral(harmonic_saddle, t) / line_integral(harmonic_saddle, 0)
    assert abs(numeric - 1 - (1 + kb / ks) * t**2 / 2) < 2 * t**4

# Critical angle from finite-difference curvature of the double well
theta_c = np.arctan(ws / wb)


def curvature_numeric(theta):
    h = 1e-4
    x, y = -h * np.sin(theta), h * np.cos(theta)
    return (double_well(x, y) - 2 * double_well(0, 0) + double_well(-x, -y)) / h**2


theta_c_numeric = brentq(curvature_numeric, 0.1, 1.5)
assert abs(theta_c_numeric - theta_c) < 1e-5
growth = line_integral(harmonic_saddle, theta_c, 0.6) / line_integral(
    harmonic_saddle, theta_c, 0.3)
assert abs(growth - 2) < 1e-6

# Angle at which the inflation reaches ten per cent
theta_10 = np.arcsin(np.sqrt((1 - 1 / 1.1**2) / (1 + kb / ks)))
theta_10_numeric = brentq(
    lambda t: line_integral(harmonic_saddle, t)
    / line_integral(harmonic_saddle, 0) - 1.1, 0.05, 0.8)
assert abs(theta_10 - theta_10_numeric) < 1e-6

# Quartic correction below the critical angle; remainder is second order
quartic_shift = {}
for degrees in (30, 40):
    t = np.radians(degrees)
    curv, quart = line_coefficients(t)
    shift = 3 * quart * kT / curv**2
    ratio = line_integral(double_well, t) / line_integral(harmonic_saddle, t)
    assert abs(ratio - 1 + shift) < 8 * shift**2
    quartic_shift[degrees] = -shift

# Finite value at the critical angle
R_c = (2 * gamma(1.25) * a / np.sin(theta_c) * (kT / V0)**0.25
       * np.sqrt(ks / (2 * np.pi * kT)))
assert abs(inflation_numeric(double_well, theta_c) / R_c - 1) < 3e-4

# Depth of the lowest point of the line below the saddle, past the critical angle
depth = {}
for degrees in (60, 70):
    t = np.radians(degrees)
    curv, quart = line_coefficients(t)
    s = np.linspace(0, 0.4, 40001)
    lowest = double_well(-s * np.sin(t), s * np.cos(t)).min()
    depth[degrees] = curv**2 / (16 * quart)
    assert abs(V0 - lowest - depth[degrees]) < 1e-6

# Transmission coefficient from trajectories started on the tilted line.
# Fate is the side of x = 0 on which x has its first turning point.
rng = np.random.default_rng(12345)


def transmission(theta, count=100000):
    s = np.linspace(-0.4, 0.4, 40001)
    density = np.exp(-(double_well(-s * np.sin(theta), s * np.cos(theta)) - V0) / kT)
    cumulative = np.cumsum(density)
    start = np.interp(rng.random(count), cumulative / cumulative[-1], s)
    vn = sigma_v * np.sqrt(-2 * np.log1p(-rng.random(count)))
    vt = sigma_v * rng.standard_normal(count)
    vx = vn * np.cos(theta) - vt * np.sin(theta)
    # The x motion is independent of y in this potential.
    x = np.tile(-start * np.sin(theta), 2)
    v = np.concatenate([vx, -vx])
    initial_v = v.copy()
    done = np.zeros(2 * count, dtype=bool)
    product = np.zeros(2 * count, dtype=bool)
    dt = 0.0015

    def acceleration(position):
        return kb * position * (1 - (position / a)**2) / mass

    acc = acceleration(x)
    for _ in range(500):
        v += acc * dt / 2
        x += v * dt
        acc = acceleration(x)
        v += acc * dt / 2
        turned = (v * initial_v < 0) & ~done
        product[turned] = x[turned] > 0
        done |= turned
    product[~done] = x[~done] > 0
    forward, backward = product[:count].astype(float), product[count:].astype(float)
    difference = forward - backward
    return (difference.mean(), difference.std() / np.sqrt(count),
            forward.mean(), backward.mean())


trajectory = {}
for degrees in (30, 60):
    t = np.radians(degrees)
    trajectory[degrees] = transmission(t)
    kappa, error = trajectory[degrees][:2]
    assert abs(kappa - 1 / inflation_numeric(double_well, t)) < 5 * error

# Absolute rate and anharmonicity of the reactant well
x = np.linspace(-0.5, 0, 20001)
y = np.linspace(-0.3, 0.3, 12001)
well_x = integrate(np.exp(-double_well(x, 0) / kT), x)
well_y = integrate(np.exp(-ks * y**2 / (2 * kT)), y)
rate_full = (positive_velocity(0) * line_integral(double_well, 0)
             * np.exp(-V0 / kT) / (well_x * well_y) * 1e12)
rate_harmonic = w0 / (2 * np.pi) * np.exp(-V0 / kT) * 1e12
well_factor = np.sqrt(2 * np.pi * kT / (mass * w0**2)) / well_x
assert abs(rate_full / (rate_harmonic * well_factor) - 1) < 3e-4
assert abs(well_factor - 1) < 0.05

# Harmonic quantum corrections at zero tilt; the transverse mode cancels
ub, u0 = hbar * wb / kT, hbar * w0 / kT
tunnel_factor = (ub / 2) / np.sin(ub / 2)
well_quantum = np.sinh(u0 / 2) / (u0 / 2)
crossover = hbar * wb / (2 * np.pi) * const.e / const.k


# One moving host atom: mass-weighted Hessian in (x, y, host displacement)
def hessian(coupling):
    mass_host = mass_ta_u * mass_unit
    c = -coupling / np.sqrt(mass * mass_host)
    return np.array([[-kb / mass, 0, c], [0, ks / mass, 0],
                     [c, 0, host_spring / mass_host]])


def restricted_det(matrix, theta):
    normal = np.array([[np.cos(theta), np.sin(theta), 0.0]])
    basis = null_space(normal)
    return np.linalg.det(basis.T @ matrix @ basis)


def host_inflation(matrix, theta):
    eigenvalues = np.linalg.eigvalsh(matrix)
    assert eigenvalues[0] < 0 < eigenvalues[1]
    return np.sqrt(eigenvalues[1] * eigenvalues[2] / restricted_det(matrix, theta))


t30 = np.radians(30)
assert abs(host_inflation(hessian(0.0), t30) / inflation_formula(t30) - 1) < 1e-9
coupled = hessian(host_coupling)
host_zero, host_30 = host_inflation(coupled, 0.0), host_inflation(coupled, t30)
host_scale = ks / mass * host_spring / (mass_ta_u * mass_unit)
host_theta_c = brentq(lambda t: restricted_det(coupled, t) / host_scale, 0.1, 1.5)
assert host_zero > 1 and host_theta_c < theta_c

print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Barrier V0: {V0:.2f} eV; half hop length a: {a:.3f} nm")
print(f"Copper mass: {mass_cu_u:.3f} u")
print(f"Unstable spring kb: {kb:.2f} eV/nm^2; transverse ks: {ks:.1f} eV/nm^2")
print(f"Ratio kb/ks: {kb/ks:.4f}")
print(f"omega_b: {wb:.3f} rad/ps; omega_s: {ws:.3f} rad/ps")
print(f"Well frequency omega_0: {w0:.3f} rad/ps")
print(f"hbar omega_b: {1e3*hbar*wb:.2f} meV; hbar omega_s: {1e3*hbar*ws:.2f} meV")
print(f"Mean normal velocity, negative values counted as zero: {mean_v:.4f} nm/ps")
print(f"Harmonic hop rate at zero tilt: {rate_harmonic:.4e} 1/s")
print(f"Hop rate with anharmonic well: {rate_full:.4e} 1/s")
print(f"Critical angle, formula: {np.degrees(theta_c):.3f} degrees")
print(f"Critical angle, numerical: {np.degrees(theta_c_numeric):.3f} degrees")
print(f"Angle for 10 percent inflation: {np.degrees(theta_10):.3f} degrees")
print(f"Harmonic integral growth at theta_c, line doubled: {growth:.4f}")
for degrees in (10, 20, 30, 40, 50):
    t = np.radians(degrees)
    print(f"Tilt {degrees} deg: line curvature {line_coefficients(t)[0]:.2f} eV/nm^2,"
          f" R harmonic {inflation_formula(t):.4f},"
          f" R double well {inflation_numeric(double_well, t):.4f}")
print(f"R double well at theta_c: {R_c:.4f}")
for degrees in (60, 70):
    t = np.radians(degrees)
    print(f"Tilt {degrees} deg: R double well {inflation_numeric(double_well, t):.3f},"
          f" lowest point below saddle {depth[degrees]:.4f} eV")
print(f"Harmonic transition-state estimate at 30 deg tilt: {rate_harmonic*inflation_formula(t30):.4e} 1/s")
for degrees, shift in quartic_shift.items():
    print(f"First-order quartic shift of R at {degrees} deg: {100*shift:.4f} percent")
for degrees, (kappa, error, forward, backward) in trajectory.items():
    expected = 1 / inflation_numeric(double_well, np.radians(degrees))
    print(f"Trajectories {degrees} deg: kappa {kappa:.4f} +/- {error:.4f}, 1/R {expected:.4f}")
    print(f"  product fraction: forward {forward:.4f}, backward {backward:.4f}")
print(f"Well anharmonicity factor on rate: {well_factor:.4f}")
print(f"Barrier tunnelling factor: {tunnel_factor:.5f}")
print(f"Quantised well factor: {well_quantum:.5f}")
print(f"Combined quantum factor: {tunnel_factor*well_quantum:.5f}")
print(f"Tunnelling crossover temperature: {crossover:.2f} K")
print(f"Host mass: {mass_ta_u:.3f} u; host spring: {host_spring:.0f} eV/nm^2")
print(f"Host coupling: {host_coupling:.0f} eV/nm^2")
print(f"Inflation with moving host, zero tilt: {host_zero:.4f}")
print(f"Inflation with moving host, 30 deg: {host_30:.4f}")
print(f"Critical angle with moving host: {np.degrees(host_theta_c):.3f} degrees")
print("OK")
```

It prints:

```
Temperature: 700 K; kT: 0.06032 eV
Barrier V0: 1.00 eV; half hop length a: 0.150 nm
Copper mass: 63.546 u
Unstable spring kb: 177.78 eV/nm^2; transverse ks: 350.0 eV/nm^2
Ratio kb/ks: 0.5079
omega_b: 16.430 rad/ps; omega_s: 23.053 rad/ps
Well frequency omega_0: 23.235 rad/ps
hbar omega_b: 10.81 meV; hbar omega_s: 15.17 meV
Mean normal velocity, negative values counted as zero: 0.1207 nm/ps
Harmonic hop rate at zero tilt: 2.3349e+05 1/s
Hop rate with anharmonic well: 2.3068e+05 1/s
Critical angle, formula: 54.523 degrees
Critical angle, numerical: 54.523 degrees
Angle for 10 percent inflation: 19.831 degrees
Harmonic integral growth at theta_c, line doubled: 2.0000
Tilt 10 deg: line curvature 334.09 eV/nm^2, R harmonic 1.0235, R double well 1.0236
Tilt 20 deg: line curvature 288.26 eV/nm^2, R harmonic 1.1019, R double well 1.1019
Tilt 30 deg: line curvature 218.06 eV/nm^2, R harmonic 1.2669, R double well 1.2664
Tilt 40 deg: line curvature 131.93 eV/nm^2, R harmonic 1.6287, R double well 1.6232
Tilt 50 deg: line curvature 40.29 eV/nm^2, R harmonic 2.9475, R double well 2.7825
R double well at theta_c: 5.0288
Tilt 60 deg: R double well 31.228, lowest point below saddle 0.1182 eV
Tilt 70 deg: R double well 21605.144, lowest point below saddle 0.5464 eV
Harmonic transition-state estimate at 30 deg tilt: 2.9582e+05 1/s
First-order quartic shift of R at 30 deg: -0.0470 percent
First-order quartic shift of R at 40 deg: -0.3506 percent
Trajectories 30 deg: kappa 0.7872 +/- 0.0015, 1/R 0.7897
  product fraction: forward 0.8928, backward 0.1055
Trajectories 60 deg: kappa 0.0319 +/- 0.0007, 1/R 0.0320
  product fraction: forward 0.5171, backward 0.4853
Well anharmonicity factor on rate: 0.9880
Barrier tunnelling factor: 1.00134
Quantised well factor: 1.00268
Combined quantum factor: 1.00402
Tunnelling crossover temperature: 19.97 K
Host mass: 180.948 u; host spring: 1000 eV/nm^2
Host coupling: 200 eV/nm^2
Inflation with moving host, zero tilt: 1.0355
Inflation with moving host, 30 deg: 1.3430
Critical angle with moving host: 51.733 degrees
OK
```
